# Andreev's Legendre-transform form of the equilibrium crystal shape

**Lecturer:** A crystal of volume $V$ floats freely in a uniform medium. The premises are:

- The crystal is homogeneous, with fixed volume $\Omega$ per atom. Elastic energy, gravity and separate energies of edges and corners are left out.
- The surface free energy per area, $\gamma(\mathbf n)$, is positive and continuous in the outward unit normal $\mathbf n$.
- $\Delta\mu>0$ is the chemical potential per atom in the medium minus that in the bulk crystal.

I write a point as $\mathbf R=(\mathbf r,z)$ with $\mathbf r=(x,y)$, and describe the upper surface by its height $z(\mathbf r)$ and slope $\mathbf p=\nabla z$.

**Student:** Then minimise the surface energy at fixed volume. Where do you start?

**Lecturer:** With Wulff's theorem. Under these premises, the minimiser at fixed volume is, up to translation, the body

$$W=\{\mathbf R:\ \mathbf n\cdot\mathbf R\le \gamma(\mathbf n)/\lambda\ \text{ for all unit vectors }\mathbf n\},$$

where $\lambda>0$ sets the size. I put the origin at the point from which these distances are measured.

## From planes to a Legendre transform

**Student:** That is a statement about planes. I want $z(\mathbf r)$.

**Lecturer:** An upward normal belongs to a slope $\mathbf p$ through $\mathbf n=(-\mathbf p,1)/\sqrt{1+p^2}$. Insert this into the inequality and multiply by $\lambda\sqrt{1+p^2}$:

$$\lambda(z-\mathbf p\cdot\mathbf r)\le f(\mathbf p),\qquad f(\mathbf p)=\gamma\sqrt{1+p^2}.$$

Since $dA=\sqrt{1+p^2}\,dx\,dy$, $f$ is the surface free energy per projected area. Downward normals bound $z$ from below, and horizontal normals do not involve $z$. The upper surface is therefore the largest $z$ that the upward normals allow:

$$\boxed{\lambda z(\mathbf r)=\min_{\mathbf p}\,[\,f(\mathbf p)+\lambda\,\mathbf p\cdot\mathbf r\,]}\tag{1}$$

**Student:** Why is there a minimum? The slope could run off to infinity.

**Lecturer:** Take $\mathbf r$ inside the projection of $W$ and let $\mathbf p=-|\mathbf p|\mathbf u$ with $\mathbf u$ a horizontal unit vector. For large $|\mathbf p|$ the bracket grows as $|\mathbf p|\,[\gamma(\mathbf u)-\lambda\mathbf u\cdot\mathbf r]$. The factor is positive, because an interior point can still be moved a little along $\mathbf u$ without violating $\mathbf u\cdot\mathbf r\le\gamma(\mathbf u)/\lambda$. So the minimum lies at finite slope.

**Student:** But $\mathbf p$ in (1) is a trial variable. You have not shown that the minimiser is the slope of the surface.

**Lecturer:** Let $\mathbf p$ minimise at $\mathbf r$. At another point $\mathbf r'$ the same $\mathbf p$ is a trial value, so

$$z(\mathbf r')\le z(\mathbf r)+\mathbf p\cdot(\mathbf r'-\mathbf r).\tag{2}$$

A plane of slope $\mathbf p$ touches the surface from above at $\mathbf r$. If the surface has a tangent plane there, it is this one, and $\mathbf p=\nabla z$.

Where $f$ is differentiable at the minimiser, the derivative of the bracket vanishes. Putting the result back into (1) gives the pair

$$\boxed{\lambda\mathbf r=-\frac{\partial f}{\partial\mathbf p},\qquad \lambda z=f-\mathbf p\cdot\frac{\partial f}{\partial\mathbf p}}\tag{3}$$

## The factor of two in $\lambda$

**Student:** So far $\lambda$ is just a size. I would guess $\lambda=\Delta\mu/\Omega$.

**Lecturer:** Count the energy. At each surface point at least one inequality of $W$ is an equality, and its plane touches the body. Where there is a tangent plane, which for a convex body is everywhere except on a set of zero area, this gives $\mathbf n\cdot\mathbf R=\gamma(\mathbf n)/\lambda$. With the divergence theorem,

$$\frac{F}{V}=\frac{1}{V}\oint\gamma\,dA=\frac{\lambda}{V}\oint\mathbf n\cdot\mathbf R\,dA=3\lambda.\tag{4}$$

Enlarging the body at fixed shape makes $F\propto V^{2/3}$, hence $\dfrac{dF}{dV}=\dfrac{2}{3}\,\dfrac{F}{V}=2\lambda$. Equilibrium with the medium makes $F(V)-(\Delta\mu/\Omega)V$ stationary, so

$$\boxed{\lambda=\frac{\Delta\mu}{2\Omega}}\tag{5}$$

**Student:** Could I get this from a local variation instead?

**Lecturer:** Yes, where $f$ and $z$ are smooth. Vary $z$ by $\eta(\mathbf r)$, which vanishes at the edge of a patch, and integrate by parts:

$$\delta\!\int\!\Big(f-\frac{\Delta\mu}{\Omega}z\Big)d^2r=-\int\Big(\nabla\cdot\frac{\partial f}{\partial\mathbf p}+\frac{\Delta\mu}{\Omega}\Big)\eta\,d^2r=0.$$

So $\nabla\cdot(\partial f/\partial\mathbf p)=-\Delta\mu/\Omega$. Equation (3) gives $-\lambda\nabla\cdot\mathbf r=-2\lambda$ for the left side. The two is the number of horizontal dimensions.

**Student:** Then why bother with Wulff's theorem?

**Lecturer:** Because the differential equation has other solutions. For constant $\gamma$, try the cylinder $z=\sqrt{\rho^2-x^2}$. Its $\partial f/\partial\mathbf p$ is $(-\gamma x/\rho,0)$, with divergence $-\gamma/\rho$, so $\rho=\gamma/(2\lambda)$ solves the equation. The cylinder is not a closed crystal. Wulff's theorem selects the closed minimiser.

## The determinant relation

**Student:** How do the curvatures of $f$ and $z$ compare?

**Lecturer:** Suppose $f$ is twice continuously differentiable near the minimiser and its matrix of second derivatives $f_{ij}$ is invertible. By the implicit function theorem, (3) then defines a differentiable $\mathbf p(\mathbf r)=\nabla z$. Differentiate $\partial f/\partial p_i=-\lambda r_i$ with respect to $r_k$:

$$\sum_j f_{ij}\,z_{jk}=-\lambda\,\delta_{ik}.$$

**Student:** The right side is negative, so the product of determinants should be negative too.

**Lecturer:** The matrices are two by two, so the determinant of the right side is $(-\lambda)^2$:

$$\boxed{\det(z_{ij})\,\det(f_{ij})=\lambda^2}\tag{6}$$

Here $f_{ij}$ is taken at $\mathbf p=\nabla z(\mathbf r)$.

## Cusps and linear parts

**Student:** Equation (3) needs a derivative. At a cusp of $f$ there is none.

**Lecturer:** Go back to (1). Let $f$ have a conical cusp at $\mathbf p_0$, meaning that for some vector $\mathbf g$ and some $b>0$

$$f(\mathbf p)\ge f(\mathbf p_0)+\mathbf g\cdot(\mathbf p-\mathbf p_0)+b\,|\mathbf p-\mathbf p_0|\quad\text{for all }\mathbf p.$$

The bracket in (1) then exceeds its value at $\mathbf p_0$ by at least $(\mathbf g+\lambda\mathbf r)\cdot(\mathbf p-\mathbf p_0)+b|\mathbf p-\mathbf p_0|$. This is non-negative whenever $|\mathbf g+\lambda\mathbf r|\le b$. So $\mathbf p_0$ is the minimiser throughout a disc of radius $b/\lambda$, where

$$\lambda z=f(\mathbf p_0)+\lambda\,\mathbf p_0\cdot\mathbf r.$$

That is a plane: the cusp has become a facet.

**Student:** And if $f$ is not convex?

**Lecturer:** Let a linear function $L(\mathbf p)=c+\mathbf g\cdot\mathbf p$ satisfy $L\le f$, with equality at two slopes $\mathbf p_1$ and $\mathbf p_2$. Replacing $f$ by $L$ on the segment between them changes no minimum in (1), because a linear function on a segment is smallest at an end. This segment is the linear part.

At $\mathbf r=-\mathbf g/\lambda$ the bracket is at least $c$, and it equals $c$ at both slopes. By (2), two different planes touch the surface from above at that point, so it has no tangent plane. A one-parameter family of such segments with varying $\mathbf g$ traces an edge. If $L$ touches $f$ at three slopes not on one line, three planes meet the surface at a corner.

**Student:** Show me an edge with a formula.

**Lecturer:** Take $f=A+B\,\big||p_x|-m\big|+C|p_y|$ with positive constants. For $\lambda|y|<C$ the minimum has $p_y=0$. For $0<\lambda x<B$ the bracket has local minima at $p_x=\pm m$ with values $A\pm\lambda mx$, so $p_x=-m$ wins. For $-B<\lambda x<0$ the other one wins. Hence

$$\lambda z=A-\lambda m|x|.$$

Two facets meet in an edge along $x=0$.

## A weakly anisotropic indium crystallite

**Student:** Now a crystallite with numbers.

**Lecturer:** Take a model indium crystallite with the assumed anisotropy

$$\gamma(\theta)=\gamma_0+\beta\sin\theta,\qquad 0\le\theta\le\pi,$$

where $\theta$ is the angle between $\mathbf n$ and the $z$ axis. With $p=|\mathbf p|$ and $\sin\theta=p/\sqrt{1+p^2}$ on the upper side,

$$f=\gamma_0\sqrt{1+p^2}+\beta p.$$

**Student:** The term $\beta p$ is a cusp at $p=0$, so I expect a facet on top.

**Lecturer:** Since $f\ge\gamma_0+\beta p$, the cusp rule holds with $\mathbf g=0$ and $b=\beta$. Define $R=\gamma_0/\lambda$ and $a=\beta/\lambda$. The facet is $z=R$ for $r\le a$, with $r=|\mathbf r|$. For $p>0$, (3) gives

$$\lambda r=\gamma_0\frac{p}{\sqrt{1+p^2}}+\beta,\qquad \lambda z=\frac{\gamma_0}{\sqrt{1+p^2}},$$

that is, $r=a+R\sin\theta$ and $z=R\cos\theta$. The function $f$ is a sum of convex functions, so this stationary point is the minimum. Eliminating $\theta$,

$$z=\sqrt{R^2-(r-a)^2},\qquad a\le r\le a+R.$$

The lower half is the mirror image, because $\gamma(\pi-\theta)=\gamma(\theta)$.

**Student:** Does (6) survive on the rounded part?

**Lecturer:** For a function of the radius, the determinant is the second derivative times the first derivative divided by the radius. With $s=\sqrt{1+p^2}$, the profile has $z'=-p$ and $z''=-s^3/R$, so

$$\det(f_{ij})\det(z_{ij})=\frac{\gamma_0}{s^3}\,\frac{\lambda r}{p}\cdot\frac{s^3}{R}\,\frac{p}{r}=\frac{\gamma_0\lambda}{R}=\lambda^2.$$

**Student:** And the values?

**Lecturer:** I assume $\gamma_0=$ 0.6 J/m², $\beta=$ 0.03 J/m² and $\Omega=$ 0.026 nm³, and set $\Delta\mu=$ 1 meV. The anisotropy ratio $\beta/\gamma_0$ is 5.0 %. The results belong to this model:

| Quantity | Formula | Value |
|---|---|---|
| Scale factor | $\lambda=\Delta\mu/(2\Omega)$ | 3.08 × 10⁶ J/m³ |
| Facet radius | $a=\beta/\lambda$ | 9.74 nm |
| Full height | $2R=2\gamma_0/\lambda$ | 389 nm |
| Full width | $2(R+a)$ | 409 nm |

**Student:** A sphere of the same volume looks almost as good. Does it cost more?

**Lecturer:** Slice the crystallite into discs of radius $r(\theta)$ and thickness $R\sin\theta\,d\theta$:

$$V=2\int_0^{\pi/2}\pi(a+R\sin\theta)^2R\sin\theta\,d\theta=2\pi a^2R+\pi^2aR^2+\frac{4\pi}{3}R^3.$$

Its surface free energy $F$ follows from (4). A sphere of the same volume, $V=\frac{4\pi}{3}R_s^3$, has

$$F_s=2\pi R_s^2\int_0^\pi(\gamma_0+\beta\sin\theta)\sin\theta\,d\theta=4\pi R_s^2\Big(\gamma_0+\frac{\pi\beta}{4}\Big).$$

With the values above, the sphere costs 0.028 % more surface free energy than the faceted crystallite.